**Spin splitting of t2g interface bands: linear law and crossing peak**

The program studies the orbitals yz, xz, xy with atomic spin-orbit coupling $\xi$, polar mixing $g$ and an xy band lying $\Delta$ below the others at Γ. Near Γ the lowest pair splits by $S = 2g\xi k/\sqrt{(\Delta+\xi/2)^2+2\xi^2}$. Along x, $S \le 2gk$, and for weak mixing equality is reached at the xy–yz crossing $k_c$. The program builds the angular momentum matrices from the differential operator and obtains the form of the polar mixing by averaging random hoppings over the symmetry group. It then asserts the linear law, the bound and its saturation, the slope at $k_c$, the shift of the maximum and the strong-mixing formula against diagonalization of the full six-band matrix. For the chosen model parameters the splitting is 10.26 meV at the crossing and has its maximum, 10.29 meV, at $1.0059\,k_c$. Along the diagonal the maximum lies slightly before the crossing, at 0.94 of its wave number.

## Verification by program

```python
"""Spin splitting of t2g interface bands (yz, xz, xy) with atomic spin-orbit
coupling xi L.S and polar orbital mixing <xy|H|yz> = i g kx, <xy|H|xz> = i g ky.
Result under test, for the lowest pair of bands:
  near Gamma   S = 2 g xi k / sqrt((Delta + xi/2)^2 + 2 xi^2);
  along x      S <= 2 g k, with equality at the xy-yz crossing k_c if g is weak,
               so that S has its maximum slightly beyond k_c.
Delta: depth of xy below xz, yz at Gamma; m_light, m_heavy: band masses;
lam = xi/2; q = g k.  Hartree atomic units throughout.
"""
import numpy as np
import sympy as sp
from scipy.constants import physical_constants
from scipy.optimize import minimize_scalar

m_light, m_heavy = 1.0, 10.0
Delta, XI, G = 0.004, 0.0008, 0.002
to_meV = 1000 * physical_constants["Hartree energy in eV"][0]
to_angstrom = 1e10 * physical_constants["Bohr radius"][0]

# Angular momentum from the differential operator, projected on t2g
x, y, z = sp.symbols("x y z")
polys = [y * z, x * z, x * y]
rotations = [lambda f: y * sp.diff(f, z) - z * sp.diff(f, y),
             lambda f: z * sp.diff(f, x) - x * sp.diff(f, z),
             lambda f: x * sp.diff(f, y) - y * sp.diff(f, x)]
L = np.zeros((3, 3, 3), complex)
for i, rot in enumerate(rotations):
    for b, f in enumerate(polys):
        image = sp.Poly(sp.expand(rot(f)), x, y, z)
        for a, target in enumerate(polys):
            L[i, a, b] = -1j * float(image.coeff_monomial(target))
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
LS = sum(np.kron(L[i], pauli[i]) for i in range(3)) / 2
assert np.allclose(np.linalg.eigvalsh(LS), [-0.5] * 4 + [1.0] * 2)

# Form of the polar mixing from symmetry: average random hoppings over the group
rng = np.random.default_rng(3)
points = rng.normal(size=(20, 3))


def orbital_values(r):
    return np.column_stack([r[:, 1] * r[:, 2], r[:, 0] * r[:, 2], r[:, 0] * r[:, 1]])


def representation(R):
    return np.linalg.lstsq(orbital_values(points), orbital_values(points @ R),
                           rcond=None)[0]


c4 = np.array([[0, -1, 0], [1, 0, 0], [0, 0, 1]])
mirror_y, mirror_z = np.diag([1, -1, 1]), np.diag([1, 1, -1])
c4v = [np.linalg.matrix_power(c4, n) @ m for n in range(4)
       for m in (np.eye(3, dtype=int), mirror_y)]
tx, ty = rng.normal(size=(2, 3, 3))
hops = {(1, 0): tx, (-1, 0): tx.T, (0, 1): ty, (0, -1): ty.T}


def symmetrized(group):
    out = {b: np.zeros((3, 3)) for b in hops}
    for R in group:
        D = representation(R)
        for b, T in hops.items():
            image = R @ np.array([b[0], b[1], 0])
            out[(int(image[0]), int(image[1]))] += D @ T @ D.T / len(group)
    return out


polar = symmetrized(c4v)
gamma = polar[(1, 0)][2, 0]
ka = np.array([0.7, -0.4])
bloch = sum(T * np.exp(1j * np.dot(ka, b)) for b, T in polar.items())
assert abs(gamma) > 1e-6
assert abs(bloch[2, 0] - 2j * gamma * np.sin(ka[0])) < 1e-10
assert abs(bloch[2, 1] - 2j * gamma * np.sin(ka[1])) < 1e-10
assert abs(bloch[0, 1]) < 1e-10
flat = symmetrized(c4v + [R @ mirror_z for R in c4v])
assert abs(flat[(1, 0)][2, 0]) < 1e-10


# Full six-band model
def orbital_energies(kx, ky):
    return np.array([kx**2 / (2 * m_heavy) + ky**2 / (2 * m_light),
                     kx**2 / (2 * m_light) + ky**2 / (2 * m_heavy),
                     (kx**2 + ky**2) / (2 * m_light) - Delta])


def hamiltonian(kx, ky=0.0, xi=XI, g=G):
    h = np.diag(orbital_energies(kx, ky)).astype(complex)
    h[2, 0], h[0, 2] = 1j * g * kx, -1j * g * kx
    h[2, 1], h[1, 2] = 1j * g * ky, -1j * g * ky
    return np.kron(h, np.eye(2)) + xi * LS


def splitting(kx, ky=0.0, pair=0, xi=XI, g=G):
    e = np.linalg.eigvalsh(hamiltonian(kx, ky, xi, g))
    return e[2 * pair + 1] - e[2 * pair]


def xy_weight(kx):
    vectors = np.linalg.eigh(hamiltonian(kx))[1]
    return np.sum(abs(vectors[4:6, 0:2])**2) / 2


lam = XI / 2
k_c = np.sqrt(2 * Delta / (1 / m_light - 1 / m_heavy))
q_c = G * k_c
assert abs(orbital_energies(k_c, 0)[0] - orbital_energies(k_c, 0)[2]) < 1e-14

# Mirror blocks reproduce all six levels
for k in (0.3 * k_c, 0.9 * k_c, 1.7 * k_c):
    levels = []
    for s in (1, -1):
        block = np.full((3, 3), lam)
        block[0, 2] = block[2, 0] = lam + s * G * k
        np.fill_diagonal(block, orbital_energies(k, 0))
        levels.extend(np.linalg.eigvalsh(block))
    assert np.allclose(np.sort(levels), np.linalg.eigvalsh(hamiltonian(k)),
                       rtol=0, atol=1e-14)

# Both couplings are needed
assert splitting(0.8 * k_c, xi=0.0) < 1e-14
assert splitting(0.8 * k_c, g=0.0) < 1e-14

# Behaviour near Gamma
W = np.sqrt((Delta + lam)**2 + 8 * lam**2)
alpha = G * XI / W
gamma_levels = np.linalg.eigvalsh(hamiltonian(0.0))[::2]
assert np.allclose(gamma_levels, [(lam - Delta - W) / 2, -lam, (lam - Delta + W) / 2],
                   rtol=0, atol=1e-14)
k_small = 1e-4 * k_c
for angle in (0.0, 0.5, np.pi / 4):
    kx, ky = k_small * np.cos(angle), k_small * np.sin(angle)
    for pair in (0, 2):
        assert abs(splitting(kx, ky, pair) / (2 * alpha * k_small) - 1) < 1e-5
cubic_ratio = splitting(0.02 * k_c, pair=1) / splitting(0.01 * k_c, pair=1)
assert abs(cubic_ratio / 8 - 1) < 0.05

# Off-resonance law: weak coupling below k_c, and the far tail above it
k = 0.5 * k_c
e = orbital_energies(k, 0)
weak = splitting(k, xi=0.02 * XI, g=0.02 * G)
assert abs(weak / (2 * 0.02**2 * XI * G * k / abs(e[0] - e[2])) - 1) < 0.01
k = 4 * k_c
e = orbital_energies(k, 0)
tail_law = 2 * XI * G * k / abs(e[0] - e[2])
assert abs(splitting(k) / tail_law - 1) < 0.02

# Bound, its saturation at the crossing, and the slope there
grid = np.linspace(0.01, 6, 3000) * k_c
S_grid = np.array([splitting(k) for k in grid])
assert np.all(S_grid <= 2 * G * grid + 1e-14)
assert np.all(S_grid[abs(grid / k_c - 1) > 0.01]
              < 2 * G * grid[abs(grid / k_c - 1) > 0.01] * (1 - 1e-5))
S_c = splitting(k_c)
assert abs(S_c / (2 * q_c) - 1) < 1e-9
assert abs(xy_weight(k_c) - 0.5) < 1e-9
h = 1e-4 * k_c
slope_c = (splitting(k_c + h) - splitting(k_c - h)) / (2 * h)
assert abs(slope_c / (2 * G) - 1) < 1e-3
v0 = (np.sqrt(Delta**2 + 4 * lam**2) - Delta) / 2
q_star = lam - v0
assert q_c < q_star
touching = np.linalg.eigvalsh(hamiltonian(k_c, g=q_star / k_c))
assert abs(touching[2] - touching[1]) < 1e-13


# Position of the maximum
def peak(xi=XI, g=G, pair=0):
    fit = minimize_scalar(lambda u: -splitting(u * k_c, pair=pair, xi=xi, g=g) / XI,
                          bounds=(0.8, 1.2), method="bounded",
                          options={"xatol": 1e-10})
    return fit.x, splitting(fit.x * k_c, pair=pair, xi=xi, g=g)


def predicted_shift(xi, g):
    half, q = xi / 2, g * k_c
    w = [half + s * q - half**2 / (Delta + half + s * q) for s in (-1, 1)]
    return 2 * q / (Delta**2 * (1 / w[0] - 1 / w[1]))


u_peak, S_peak = peak()
assert abs(grid[np.argmax(S_grid)] / k_c - u_peak) < 0.004
assert u_peak > 1 and S_peak > S_c
shift_law = predicted_shift(XI, G)
assert abs((u_peak - 1) / shift_law - 1) < 0.05
u_quarter = peak(XI / 4, G / 4)[0]
assert abs((u_quarter - 1) / predicted_shift(XI / 4, G / 4) - 1) < 0.01
u_second, S_second = peak(pair=1)
assert abs(u_second - 1) < 0.05

# Strong polar mixing: the peak is limited by spin-orbit coupling
g_strong = 2 * lam / k_c
q = g_strong * k_c
S_strong_law = lam + q + (Delta + lam - q
                          - np.sqrt((Delta - lam + q)**2 + 8 * lam**2)) / 2
S_strong = splitting(k_c, g=g_strong)
assert abs(S_strong / S_strong_law - 1) < 1e-9
u_strong, S_strong_peak = peak(g=g_strong)
assert abs(u_strong - 1) < 0.02

# Diagonal direction: xz and yz meet xy together
k_diag = np.sqrt(2) * k_c
e = orbital_energies(k_c, k_c)
assert np.ptp(e) < 1e-14
u_grid = np.linspace(0.01, 4, 4000)
S_diag = np.array([splitting(u * k_c, u * k_c) for u in u_grid])
u_diag = u_grid[np.argmax(S_diag)]
assert 0.85 < u_diag < 1.0

print(f"light mass, heavy mass = {m_light:.1f}, {m_heavy:.1f} electron masses")
print(f"Delta = {Delta:.4f} Ha")
print(f"xi = {XI:.4f} Ha")
print(f"g = {G:.4f} Ha bohr")
print("levels at Gamma = " + ", ".join(f"{v:.6f}" for v in gamma_levels) + " Ha")
print(f"root W = {W:.6f} Ha")
print(f"linear coefficient alpha = {alpha:.5e} Ha bohr")
print(f"alpha converted = {alpha * to_meV * to_angstrom:.3f} meV angstrom")
print(f"simple estimate g xi/Delta = {G * XI / Delta:.5e} Ha bohr")
print(f"middle pair, S(0.02 k_c)/S(0.01 k_c) = {cubic_ratio:.3f}")
print(f"crossing k_c = {k_c:.6f} 1/bohr")
print(f"g k_c = {q_c:.6e} Ha")
print(f"threshold q* = {q_star:.6e} Ha")
print("k/k_c | S (Ha) | S/(2 alpha k) | S/(2 g k) | xy weight")
for u in (0.1, 0.25, 0.5, 0.75, 0.9, 1.0, 1.1, 1.5, 2.0, 4.0):
    k = u * k_c
    S = splitting(k)
    print(f"{u:.2f} | {S:.4e} | {S / (2 * alpha * k):.4f} | "
          f"{S / (2 * G * k):.4f} | {xy_weight(k):.4f}")
print(f"tail law at 4 k_c = {tail_law:.4e} Ha")
print(f"S at crossing = {S_c:.6e} Ha")
print(f"S at crossing converted = {S_c * to_meV:.3f} meV")
print(f"enhancement W/xi over linear law = {W / XI:.4f}")
print(f"slope of S at crossing = {slope_c:.6f} Ha bohr")
print(f"peak position k/k_c = {u_peak:.6f}")
print(f"peak splitting = {S_peak:.6e} Ha")
print(f"peak splitting converted = {S_peak * to_meV:.3f} meV")
print(f"relative shift, numerical = {u_peak - 1:.6f}")
print(f"relative shift, full formula = {shift_law:.6f}")
print(f"relative shift, leading form = {(lam**2 - q_c**2) / Delta**2:.6f}")
print(f"second pair: peak k/k_c = {u_second:.5f}")
print(f"second pair: peak splitting = {S_second:.5e} Ha")
print(f"strong mixing: g = {g_strong:.6f} Ha bohr")
print(f"strong mixing: S at crossing = {S_strong:.5e} Ha")
print(f"strong mixing: peak k/k_c = {u_strong:.5f}")
print(f"strong mixing: peak splitting = {S_strong_peak:.5e} Ha")
print(f"diagonal: crossing = {k_diag:.6f} 1/bohr")
print(f"diagonal: peak k/crossing = {u_diag:.3f}")
print(f"diagonal: peak splitting = {S_diag.max():.4e} Ha")
print("PASS")
```

Running it gives:

```
light mass, heavy mass = 1.0, 10.0 electron masses
Delta = 0.0040 Ha
xi = 0.0008 Ha
g = 0.0020 Ha bohr
levels at Gamma = -0.004072, -0.000400, 0.000472 Ha
root W = 0.004543 Ha
linear coefficient alpha = 3.52180e-04 Ha bohr
alpha converted = 5.071 meV angstrom
simple estimate g xi/Delta = 4.00000e-04 Ha bohr
middle pair, S(0.02 k_c)/S(0.01 k_c) = 8.007
crossing k_c = 0.094281 1/bohr
g k_c = 1.885618e-04 Ha
threshold q* = 3.603922e-04 Ha
k/k_c | S (Ha) | S/(2 alpha k) | S/(2 g k) | xy weight
0.10 | 6.7056e-06 | 1.0098 | 0.1778 | 0.9841
0.25 | 1.7669e-05 | 1.0642 | 0.1874 | 0.9832
0.50 | 4.3702e-05 | 1.3162 | 0.2318 | 0.9782
0.75 | 1.0626e-04 | 2.1336 | 0.3757 | 0.9535
0.90 | 2.2684e-04 | 3.7955 | 0.6683 | 0.8654
1.00 | 3.7712e-04 | 5.6789 | 1.0000 | 0.5000
1.10 | 2.6214e-04 | 3.5885 | 0.6319 | 0.1190
1.50 | 8.4861e-05 | 0.8519 | 0.1500 | 0.0086
2.00 | 4.8802e-05 | 0.3674 | 0.0647 | 0.0020
4.00 | 1.9979e-05 | 0.0752 | 0.0132 | 0.0002
tail law at 4 k_c = 2.0113e-05 Ha
S at crossing = 3.771236e-04 Ha
S at crossing converted = 10.262 meV
enhancement W/xi over linear law = 5.6789
slope of S at crossing = 0.004000 Ha bohr
peak position k/k_c = 1.005903
peak splitting = 3.782373e-04 Ha
peak splitting converted = 10.292 meV
relative shift, numerical = 0.005903
relative shift, full formula = 0.005953
relative shift, leading form = 0.007778
second pair: peak k/k_c = 1.00605
second pair: peak splitting = 3.69598e-04 Ha
strong mixing: g = 0.008485 Ha bohr
strong mixing: S at crossing = 7.28437e-04 Ha
strong mixing: peak k/k_c = 1.00338
strong mixing: peak splitting = 7.28564e-04 Ha
diagonal: crossing = 0.133333 1/bohr
diagonal: peak k/crossing = 0.941
diagonal: peak splitting = 2.3185e-04 Ha
PASS
```
